# Amplitude of the temperature oscillation in ac calorimetry

In ac calorimetry a sample is heated by a periodically modulated power, and its heat capacity is read from the amplitude of the resulting temperature oscillation. The Sullivan–Seidel formula gives this amplitude for a sample with a finite thermal conductance and a link to a heat bath. It is derived here from the heat equation for a slab.

## 1. Premises and conventions

The sample is a slab of thickness $L$ and face area $A$, with thermal conductivity $\kappa$ and heat capacity per volume $c$. The following premises are used.

1. The temperature $T$ depends on the depth $x$ and the time $t$, and is uniform over each plane of constant $x$.
2. The power $P(t)=P_m+P_0\cos\omega t$ is absorbed at the face $x=0$. Here $P_0>0$ is the amplitude, $\omega>0$ the angular frequency and $P_m\ge P_0$ the mean, so that the heater never extracts heat.
3. The face $x=L$ is joined to a bath at temperature $T_b$ by a link of conductance $K_b$ that stores no heat. No heat leaves the slab elsewhere.
4. The thermometer reads the face $x=L$ without delay and has no heat capacity. The heater has none either.
5. The quantities $\kappa$, $c$ and $K_b$ are constant over the temperatures that occur.
6. The temperature has settled into a periodic response with the period $2\pi/\omega$.

The amplitude $T_{ac}$ is half the peak-to-peak variation at the thermometer. The total heat capacity, the conductance of the slab across its thickness and the relaxation time to the bath are

$$C=cAL,\qquad K_s=\frac{\kappa A}{L},\qquad \tau_1=\frac{C}{K_b}.$$

Two dimensionless numbers govern the problem:

$$b=\frac{K_b}{K_s},\qquad u=\frac{\omega C}{K_s}=\frac{\omega L^2}{D},\qquad D=\frac{\kappa}{c}.$$

With the scaled depth $\xi=x/L$, the heat equation and the conditions at the two faces become

$$C\,\frac{\partial T}{\partial t}=K_s\frac{\partial^2T}{\partial\xi^2},$$

$$-K_s\frac{\partial T}{\partial\xi}\Big|_{\xi=0}=P(t),\qquad -K_s\frac{\partial T}{\partial\xi}\Big|_{\xi=1}=K_b\,[T(1,t)-T_b].$$

These equations have at most one periodic solution. The difference $v$ of two solutions obeys the same equations with $P=0$ and $T_b=0$. Multiplying its heat equation by $v$, integrating over the slab and integrating by parts gives

$$\frac{d}{dt}\int_0^1\frac{C}{2}v^2\,d\xi=-K_s\int_0^1\left(\frac{\partial v}{\partial\xi}\right)^2d\xi-K_b\,v(1,t)^2 .$$

Over one period the left side integrates to zero. Neither term on the right can be positive, so both vanish. Hence $v$ is uniform in $\xi$ and zero at $\xi=1$, which means $v=0$. A periodic solution found by any route is therefore the required one.

## 2. Steady part and dc offset

Because the equations are linear, the solution can be sought in the form

$$T(\xi,t)=T_b+\Delta(\xi)+\mathrm{Re}\,[\theta(\xi)e^{i\omega t}].$$

The steady part obeys $\Delta''=0$, where a prime denotes a derivative with respect to $\xi$. The condition at the heated face gives $\Delta'=-P_m/K_s$. The condition at the other face then gives $K_b\Delta(1)=P_m$. Therefore

$$\Delta(\xi)=\frac{P_m}{K_b}+\frac{P_m}{K_s}(1-\xi).$$

The thermometer thus has the dc offset $P_m/K_b$ above the bath. The heated face is warmer than the thermometer face by the further amount $P_m/K_s$.

## 3. Periodic part

Inserting the periodic part into the heat equation gives $i\omega C\,\theta=K_s\theta''$, or

$$\theta''=z^2\theta,\qquad z^2=iu,\qquad z=(1+i)\sqrt{u/2}.$$

The faces require $-K_s\theta'(0)=P_0$ and $-\theta'(1)=b\,\theta(1)$. Write $\theta_L=\theta(1)$ for the complex amplitude at the thermometer. The general solution with this value is

$$\theta(\xi)=\theta_L\{\cosh[z(1-\xi)]+B\sinh[z(1-\xi)]\}.$$

Its derivative at $\xi=1$ is $-zB\theta_L$, so the condition at the link fixes $B=b/z$. The derivative at $\xi=0$ then gives

$$-K_s\theta'(0)=K_s\theta_L\,(z\sinh z+b\cosh z)=P_0 ,$$

and hence

$$\theta_L=\frac{P_0}{K_s\,(z\sinh z+b\cosh z)}.$$

The heat balance confirms this denominator. The power goes into storage and into the link, so $P_0=i\omega C\int_0^1\theta\,d\xi+K_b\theta_L$. The integral is

$$\int_0^1\theta\,d\xi=\theta_L\left[\frac{\sinh z}{z}+\frac{b(\cosh z-1)}{z^2}\right].$$

Multiplication by $i\omega C=K_sz^2$ and addition of $K_b\theta_L=K_sb\,\theta_L$ reproduces $K_s\theta_L(z\sinh z+b\cosh z)$.

The same result holds if the link is moved to the heated face. The thermometer face is then insulated, and $\theta=\theta_L\cosh[z(1-\xi)]$. The power divides between the slab and the link, so that $P_0=-K_s\theta'(0)+K_b\theta(0)$. This is again $K_s\theta_L(z\sinh z+b\cosh z)$. In that arrangement no steady heat crosses the slab, and the offset at the thermometer is again $P_m/K_b$.

## 4. Squared modulus of the denominator

The amplitude is $T_{ac}=|\theta_L|$. Put $s=\sqrt{u/2}$ and $y=2s=\sqrt{2u}$, so that $z=(1+i)s$. The addition theorems give

$$|\sinh z|^2=\frac{\cosh y-\cos y}{2},\qquad |\cosh z|^2=\frac{\cosh y+\cos y}{2},$$

$$\sinh z\,\overline{\cosh z}=\frac{\sinh y+i\sin y}{2}.$$

Multiplying the last product by $z$ and taking the real part gives

$$\mathrm{Re}\,(z\sinh z\,\overline{\cosh z})=\frac{s}{2}(\sinh y-\sin y).$$

With $|z|^2=2s^2=y^2/2$, the squared modulus is

$$|z\sinh z+b\cosh z|^2=\frac{y^2}{4}(\cosh y-\cos y)+\frac{by}{2}(\sinh y-\sin y)+\frac{b^2}{2}(\cosh y+\cos y).$$

Call the right side $u^2G$. Since $K_su=\omega C$, the amplitude becomes

$$T_{ac}=\frac{P_0}{\omega C\sqrt{G}} .$$

No approximation beyond the premises has been made up to this point.

## 5. Expansion

The power series of the three combinations converge for every $y$:

$$\cosh y-\cos y=2\sum_{n=0}^{\infty}\frac{y^{4n+2}}{(4n+2)!},\qquad \sinh y-\sin y=2\sum_{n=0}^{\infty}\frac{y^{4n+3}}{(4n+3)!},$$

$$\cosh y+\cos y=2\sum_{n=0}^{\infty}\frac{y^{4n}}{(4n)!}.$$

Substituting them, using $y^4=4u^2$ and dividing by $u^2$ gives

$$G=\sum_{n=0}^{\infty}\frac{4^{n+1}u^{2n}}{2\,(4n+2)!}+b\sum_{n=0}^{\infty}\frac{4^{n+1}u^{2n}}{(4n+3)!}+b^2\sum_{n=0}^{\infty}\frac{4^{n}u^{2n-2}}{(4n)!}.$$

The first sum begins with $1+u^2/90$, the second with $2/3$ and the third with $1/u^2$. Thus

$$G=G_0+R,\qquad G_0=1+\frac{b^2}{u^2}+\frac{u^2}{90}+\frac{2b}{3},$$

where the remainder is

$$R=\sum_{n=2}^{\infty}\frac{4^{n+1}u^{2n}}{2\,(4n+2)!}+b\sum_{n=1}^{\infty}\frac{4^{n+1}u^{2n}}{(4n+3)!}+b^2\sum_{n=1}^{\infty}\frac{4^{n}u^{2n-2}}{(4n)!}.$$

Each term of $R$ is positive and has a total degree of at least two in the pair $b$ and $u^2$. For small $b$ and small $u^2$ the remainder is therefore of second order, while $G_0$ contains the first-order terms in full. The ratio $b/u$ may take any value, because the term $b^2/u^2$ is kept as it stands.

The origin of the two coefficients can be seen from the denominator itself. Its leading terms are

$$z\sinh z+b\cosh z=\left(b-\frac{u^2}{6}+\dots\right)+iu\left(1+\frac b2-\frac{u^2}{5!}+\dots\right).$$

After squaring and division by $u^2$, the imaginary part contributes $b$ and the real part contributes $-b/3$, which add to $2b/3$. The terms in $u^2$ are $1/36$ from the real part and $-1/60$ from the imaginary part, which add to $1/90$.

## 6. The Sullivan–Seidel formula

The second term of $G_0$ follows from $b/u=K_b/(\omega C)=1/(\omega\tau_1)$. The third term defines the internal time of the slab,

$$\tau_2=\frac{C}{\sqrt{90}\,K_s}=\frac{L^2}{\sqrt{90}\,D},$$

so that $u^2/90=(\omega\tau_2)^2$. Omitting $R$ gives

$$\boxed{T_{ac}=\frac{P_0}{\omega C}\left[1+\frac{1}{(\omega\tau_1)^2}+(\omega\tau_2)^2+\frac{2K_b}{3K_s}\right]^{-1/2}}$$

The sign and size of the truncation error follow from the remainder. The ratio of the boxed amplitude to the slab amplitude is $\sqrt{G/G_0}=\sqrt{1+R/G_0}$. Since $R>0$ and $G_0>1$, this ratio lies between $1$ and $1+R/2$. The boxed formula therefore overestimates the amplitude, by a relative amount below $R/2$.

In the limit $K_s\to\infty$ at fixed $C$, $K_b$ and $\omega$, both $b$ and $u$ vanish while $b/u$ stays fixed. The formula then becomes $T_{ac}=P_0/\sqrt{\omega^2C^2+K_b^2}$. This is the amplitude that follows from $C\,dT/dt+K_b(T-T_b)=P(t)$ for a body of uniform temperature.

## 7. The plateau of $\omega T_{ac}$

The product $\omega T_{ac}=P_0/(C\sqrt{G_0})$ depends on frequency through two terms of $G_0$. One falls with $\omega$ and the other rises. Define

$$\omega_*=\frac{1}{\sqrt{\tau_1\tau_2}},\qquad w=\ln\frac{\omega}{\omega_*}.$$

Then $(\omega\tau_1)^{-2}=(\tau_2/\tau_1)e^{-2w}$ and $(\omega\tau_2)^2=(\tau_2/\tau_1)e^{2w}$, so that

$$\frac{1}{(\omega\tau_1)^2}+(\omega\tau_2)^2=\frac{2\tau_2}{\tau_1}\cosh 2w .$$

The hyperbolic cosine has its single minimum at $w=0$. The product $\omega T_{ac}$ given by the formula therefore has its maximum at $\omega=\omega_*$, and it is symmetric about this point on a logarithmic frequency axis.

The plateau can be given a definite width. For a chosen number $\delta\ge2\tau_2/\tau_1$, the two frequency terms together stay at or below $\delta$ as long as

$$|w|\le w_\delta=\frac12\,\mathrm{arcosh}\,\frac{\delta\,\tau_1}{2\tau_2}.$$

The plateau thus extends from $\omega_*e^{-w_\delta}$ to $\omega_*e^{w_\delta}$.

The definitions of the two times give $\tau_2/\tau_1=b/\sqrt{90}$. At the maximum,

$$G_0(\omega_*)=1+\frac{2b}{\sqrt{90}}+\frac{2b}{3}.$$

The last term is $\sqrt{10}$ times the one before it. At the best frequency, the correction that does not depend on frequency therefore exceeds the sum of the two that do.

## 8. Heat capacity from the reading

The simplest evaluation takes the apparent heat capacity $C_{app}=P_0/(\omega T_{ac})$. According to the formula it equals $C\sqrt{G_0}$ and is larger than $C$. Since $\sqrt{1+a}<1+a/2$ for $a>0$, its relative excess at $\omega_*$ is smaller than $b\,(1/3+1/\sqrt{90})$.

If $K_b$ and $K_s$ are known, the correction can be made in closed form. Squaring the formula and writing $X=\omega^2C^2$ gives

$$\frac{X^2}{90K_s^2}+\left(1+\frac{2b}{3}\right)X=\frac{P_0^2}{T_{ac}^2}-K_b^2 .$$

The formula implies $P_0/T_{ac}>K_b$, so the right side is positive and the equation has one positive root:

$$X=45K_s^2\left[-\left(1+\frac{2b}{3}\right)+\sqrt{\left(1+\frac{2b}{3}\right)^2+\frac{2}{45K_s^2}\left(\frac{P_0^2}{T_{ac}^2}-K_b^2\right)}\,\right].$$

The heat capacity is then $C=\sqrt X/\omega$.

## 9. Numerical illustration: a nickel foil at the Curie point

A nickel foil of thickness 0.01 cm and face area 0.1 cm² is to be measured with its thermometer face centred on the Curie temperature. The compiled value for fcc nickel is $T_C=$ 627.5 K (M. Pajda 2001). The thermal data are assumed parameters of a model foil: $c=$ 5 J/(cm³ K), $\kappa=$ 60 W/(m K) and $K_b=$ 0.005 W/K. They are taken as constant over the temperatures that occur. The power has the amplitude $P_0=$ 0.005 W and an equal mean, $P_m=P_0$.

The definitions of Section 1 give $C=$ 0.00500 J/K, $K_s=$ 6.00 W/K and $b=$ 8.33 × 10⁻⁴. The two times are $\tau_1=$ 1.00 s and $\tau_2=$ 8.78 × 10⁻⁵ s.

**Bath temperature.** The dc offset is $P_m/K_b=$ 1.00 K. The bath must therefore be held at $T_C-P_m/K_b=$ 626.5 K.

**Frequency.** The maximum of $\omega T_{ac}$ lies at $\omega_*=$ 107 s⁻¹, which corresponds to $\omega_*/2\pi=$ 17.0 Hz. Maximising $\omega T_{ac}$ numerically with the full $G$ gives the same frequency to within one part in a thousand. For $\delta=$ 0.01, the plateau extends from $\omega_*$ by a factor of 10.7 in either direction.

**Amplitude.** The table compares the boxed formula with the slab solution of Section 4 at $\omega_*$ and at frequencies lower and higher by a factor of 30. The last column follows from the boxed formula.

| $\omega$ (s⁻¹) | $T_{ac}$, formula (K) | $T_{ac}$, slab (K) | $C_{app}/C$ |
|---|---|---|---|
| 3.56 | 0.27061 | 0.27061 | 1.0390 |
| 107 | 0.0093689 | 0.0093689 | 1.0004 |
| 3200 | 3.0067 × 10⁻⁴ | 3.0061 × 10⁻⁴ | 1.0390 |

The first and last rows have the same $C_{app}/C$, as the symmetry about $\omega_*$ requires. At $\omega_*$ the apparent heat capacity exceeds $C$ by a relative amount of 3.66 × 10⁻⁴.

At this frequency the thermometer face of the model foil sweeps a window of full width $2T_{ac}=$ 0.0187 K centred on $T_C$. The steady temperature difference across the foil, $P_m/K_s=$ 8.33 × 10⁻⁴ K, is smaller than $T_{ac}$.